# Infrared transmission loss of a thin absorbing film on a substrate: test program

```python
# RESULT UNDER TEST
# A thin film (thickness d, permittivity eps = eps1 + i eps2) on a lossless
# substrate of index n lowers the normal-incidence transmission of the front
# interface by the relative amount 2 q eps2/(1+n), q = omega d/c, to first
# order in d. Time factor exp(-i omega t); the light comes from vacuum.
# Also tested: energy budget, second-order term, additivity of thin layers,
# and the loss of a whole wafer whose back-face fringes are averaged.
# Layer thicknesses enter the solver as omega*thickness/c (dimensionless).
import numpy as np
from scipy.constants import c, h, e
from scipy.integrate import quad
from scipy.optimize import minimize_scalar


def solve_stack(n_in, layers, n_out, angle=0.0, pol="s"):
    """Match tangential fields at every interface; return R, T, amplitudes."""
    eps = np.array([n_in**2] + [lay[0] for lay in layers] + [n_out**2],
                   dtype=complex)
    u = np.sqrt(eps - (n_in * np.sin(angle))**2)
    y = u if pol == "s" else u / eps
    count = len(layers)
    size = 2 * count + 2
    mat = np.zeros((size, size), dtype=complex)
    rhs = np.zeros(size, dtype=complex)
    for i in range(count + 1):
        phase = 1.0 if i == 0 else np.exp(1j * u[i] * layers[i - 1][1])
        if i == 0:
            rhs[0], rhs[1] = -1.0, -y[0]
        else:
            mat[2*i, 2*i - 1] = phase
            mat[2*i + 1, 2*i - 1] = y[i] * phase
        mat[2*i, 2*i] = 1 / phase
        mat[2*i + 1, 2*i] = -y[i] / phase
        mat[2*i, 2*i + 1] = -1.0
        mat[2*i + 1, 2*i + 1] = -y[i + 1]
        if i < count:
            mat[2*i, 2*i + 2] = -1.0
            mat[2*i + 1, 2*i + 2] = y[i + 1]
    amp = np.linalg.solve(mat, rhs)
    reflect = abs(amp[0])**2
    transmit = y[-1].real / y[0].real * abs(amp[-1])**2
    return reflect, transmit, amp


def front_loss(layers, n, reference=()):
    """Relative loss of front-interface transmission against a reference."""
    return 1 - solve_stack(1, layers, n)[1] / solve_stack(1, list(reference), n)[1]


def absorbed(eps, q, n):
    """Absorbed fraction from quadrature of the electric field in the film."""
    amp = solve_stack(1, [(eps, q)], n)[2]
    m = np.sqrt(complex(eps))

    def density(s):
        field = amp[1] * np.exp(1j*m*s) + amp[2] * np.exp(-1j*m*s)
        return abs(field)**2
    return complex(eps).imag * quad(density, 0, q, epsabs=0, epsrel=1e-11)[0]


def first_order(eps, q, n):
    return 2 * q * complex(eps).imag / (1 + n)


def second_coefficient(eps, n):
    e1, e2 = complex(eps).real, complex(eps).imag
    return (3*e2**2 + (e1 - 1)*(n**2 - e1)) / (1 + n)**2


def wafer_transmission(layers, n, single_pass=1.0):
    """Sum of intensities of all passes between front and back faces."""
    front_t = solve_stack(1, layers, n)[1]
    inner_r = solve_stack(n, layers[::-1], 1)[0]
    back_r, back_t, _ = solve_stack(n, [], 1)
    return (front_t * back_t * single_pass
            / (1 - inner_r * back_r * single_pass**2))


def wafer_fringe_average(layers, n, points=64):
    """Coherent film-substrate-vacuum stack averaged over one fringe."""
    thick = 50.0 + np.arange(points) * np.pi / (n * points)
    return np.mean([solve_stack(1, layers + [(n**2, s)], 1)[1] for s in thick])


# ---- general tests: limits of the numerical solution against formulas ----
cases = [(1.0, 4 + 3j), (1.5, 3 + 5j), (3.42, 2 + 4.4j), (2.4, -6 + 1j),
         (3.42, 2.0), (1.5, 4.0)]
tiny, small = 1e-6, 1e-4
for n, eps in cases:
    e2 = complex(eps).imag
    bare_r, bare_t, _ = solve_stack(1, [], n)
    assert abs(bare_t - 4*n/(1 + n)**2) < 1e-12
    film_r, film_t, _ = solve_stack(1, [(eps, tiny)], n)
    # remainder is of size tiny * second coefficient, about 1e-5
    assert abs(front_loss([(eps, tiny)], n)/tiny - 2*e2/(1 + n)) < 5e-5
    assert abs((film_r - bare_r)/tiny - 4*(n - 1)*e2/(1 + n)**3) < 5e-5
    assert abs(absorbed(eps, tiny, n)/tiny - 4*e2/(1 + n)**2) < 5e-5
    inner_change = (solve_stack(n, [(eps, tiny)], 1)[0]
                    - solve_stack(n, [], 1)[0]) / tiny
    assert abs(inner_change + 4*n*(n - 1)*e2/(1 + n)**3) < 5e-5
    # energy conservation for a film that is not thin
    thick_r, thick_t, _ = solve_stack(1, [(eps, 0.4)], n)
    assert abs(thick_r + thick_t + absorbed(eps, 0.4, n) - 1) < 1e-9
    # second-order term; the next order is smaller by about 1e-3 here
    measured = (first_order(eps, small, n)
                - front_loss([(eps, small)], n)) / small**2
    expected = second_coefficient(eps, n)
    assert abs(measured - expected) < 5e-3 * abs(expected)
    # whole wafer
    thin = [(eps, tiny)]
    wafer_loss = 1 - wafer_fringe_average(thin, n)/wafer_fringe_average([], n)
    assert abs(wafer_loss/tiny - e2*(n**2 + 3)/(2*(n**2 + 1))) < 5e-5
    film = [(eps, 0.1)]
    assert abs(wafer_fringe_average(film, n) - wafer_transmission(film, n)) < 1e-10

# two different thin layers add
pair = [(2 + 3j, tiny), (-1 + 7j, 2*tiny)]
assert abs(front_loss(pair, 2.0)/tiny - 2*(3 + 2*7)/(1 + 2.0)) < 1e-3

# ---- worked example: porous organosilicate film on silicon ----
nu0, width, strength, eps_inf = 1050.0, 60.0, 0.25, 2.0   # cm^-1, cm^-1, -, -
n_si, d_nm = 3.42, 20.0


def permittivity(nu):
    return eps_inf + strength*nu0**2/(nu0**2 - nu**2 - 1j*width*nu)


def phase_thickness(nu, thickness_nm):
    omega = 2*np.pi*c*nu*100
    return omega * thickness_nm*1e-9 / c


eps = permittivity(nu0)
q = phase_thickness(nu0, d_nm)
film = [(eps, q)]
bare_r, bare_t, _ = solve_stack(1, [], n_si)
film_r, film_t, _ = solve_stack(1, film, n_si)
law = first_order(eps, q, n_si)
exact = front_loss(film, n_si)
second = law - second_coefficient(eps, n_si)*q**2
assert abs(exact - second) < 0.3*abs(exact - law)
beer = 1 - np.exp(-2*q*np.sqrt(eps).imag)

print("Film thickness: %.0f nm" % d_nm)
print("Band centre: %.0f cm^-1; width: %.0f cm^-1" % (nu0, width))
print("Oscillator strength: %.2f; background eps: %.1f" % (strength, eps_inf))
print("Silicon index n: %.2f" % n_si)
print("Photon energy at band centre: %.1f meV" % (h*c*nu0*100/e*1000))
print("Angular frequency: %.3e rad/s" % (2*np.pi*c*nu0*100))
print("eps1, eps2 at band centre: %.3f, %.3f" % (eps.real, eps.imag))
print("q = omega d/c: %.5f" % q)
print("q|eps|/(1+n): %.5f; q sqrt|eps|: %.5f"
      % (q*abs(eps)/(1 + n_si), q*np.sqrt(abs(eps))))
print("Bare front transmission T0: %.5f" % bare_t)
print("Coated front transmission, exact: %.5f" % film_t)
print("Relative loss, first-order law: %.3f %%" % (100*law))
print("Relative loss, second order: %.3f %%" % (100*second))
print("Relative loss, exact film: %.3f %%" % (100*exact))
print("Absorbance -log10(T/T0), exact: %.5f" % (-np.log10(film_t/bare_t)))
print("Beer-Lambert estimate of loss: %.3f %%" % (100*beer))
print("Front-face budget in % of incident flux, first-order formulas | exact:")
print("  transmission drop: %.3f | %.3f"
      % (100*bare_t*law, 100*(bare_t - film_t)))
print("  absorbed: %.3f | %.3f"
      % (400*q*eps.imag/(1 + n_si)**2, 100*absorbed(eps, q, n_si)))
print("  reflectance rise: %.3f | %.3f"
      % (400*(n_si - 1)*q*eps.imag/(1 + n_si)**3, 100*(film_r - bare_r)))

print("Thickness nm: loss in % first order, second order, exact")
for thickness in (5.0, 20.0, 50.0, 100.0):
    qt = phase_thickness(nu0, thickness)
    one = first_order(eps, qt, n_si)
    two = one - second_coefficient(eps, n_si)*qt**2
    full = front_loss([(eps, qt)], n_si)
    print("  %5.0f: %.3f, %.3f, %.3f" % (thickness, 100*one, 100*two, 100*full))


def peak_position(loss_function):
    found = minimize_scalar(lambda nu: -loss_function(nu),
                            bounds=(nu0 - 40, nu0 + 40), method="bounded",
                            options={"xatol": 1e-6})
    return found.x


peak_law = peak_position(
    lambda nu: first_order(permittivity(nu), phase_thickness(nu, d_nm), n_si))
peaks = [peak_position(lambda nu, t=t: front_loss(
    [(permittivity(nu), phase_thickness(nu, t))], n_si)) for t in (20.0, 100.0)]
assert abs(peak_law - nu0) < 1e-2
assert nu0 < peaks[0] < peaks[1]
print("Front loss peak, first-order law: %.2f cm^-1" % peak_law)
print("Front loss peak, exact, 20 nm: %.2f cm^-1; 100 nm: %.2f cm^-1" % tuple(peaks))

# ---- neglected effects for the same film ----
wafer_cm, alpha = 0.0775, 1.0        # wafer thickness cm, rough absorption cm^-1
wafer_law = q*eps.imag*(n_si**2 + 3)/(2*(n_si**2 + 1))
wafer_exact = 1 - wafer_transmission(film, n_si)/wafer_transmission([], n_si)
one_pass = np.exp(-alpha*wafer_cm)
wafer_lossy = 1 - (wafer_transmission(film, n_si, one_pass)
                   / wafer_transmission([], n_si, one_pass))
print("Wafer thickness: %.0f um; fringe spacing: %.2f cm^-1"
      % (wafer_cm*1e4, 1/(2*n_si*wafer_cm)))
print("Whole-wafer loss, first-order formula: %.3f %%" % (100*wafer_law))
print("Whole-wafer loss, exact film: %.3f %%" % (100*wafer_exact))
print("Ratio wafer law / front law: %.3f" % (wafer_law/law))
print("Silicon absorption (rough): %.1f cm^-1; one pass: %.3f" % (alpha, one_pass))
print("Whole-wafer loss with that absorption: %.3f %%" % (100*wafer_lossy))

oxide_nm, oxide_eps = 1.5, 1 + 8j    # rough values near the oxide band
oxide = [(oxide_eps, phase_thickness(nu0, oxide_nm))]
print("Native oxide (rough): %.1f nm, eps2 = %.0f" % (oxide_nm, oxide_eps.imag))
print("Front loss, film+oxide against bare Si: %.3f %%"
      % (100*front_loss(film + oxide, n_si)))
print("Front loss, film+oxide against oxidised Si: %.3f %%"
      % (100*front_loss(film + oxide, n_si, oxide)))

tilt_deg = 10.0
tilt = np.radians(tilt_deg)
coated = sum(solve_stack(1, film, n_si, tilt, p)[1] for p in "sp")
plain = sum(solve_stack(1, [], n_si, tilt, p)[1] for p in "sp")
print("Front loss at %.0f deg, unpolarised: %.3f %%"
      % (tilt_deg, 100*(1 - coated/plain)))

index_slope, heating = 2e-4, 100.0   # rough dn/dT in 1/K, temperature rise in K
hot_n = n_si + index_slope*heating
print("Silicon dn/dT (rough): %.0e 1/K; heating: %.0f K" % (index_slope, heating))
print("Front loss, sample and reference both heated: %.3f %%" % (100*front_loss(film, hot_n)))

print("all assertions hold")
```

Printed output:

```
Film thickness: 20 nm
Band centre: 1050 cm^-1; width: 60 cm^-1
Oscillator strength: 0.25; background eps: 2.0
Silicon index n: 3.42
Photon energy at band centre: 130.2 meV
Angular frequency: 1.978e+14 rad/s
eps1, eps2 at band centre: 2.000, 4.375
q = omega d/c: 0.01319
q|eps|/(1+n): 0.01436; q sqrt|eps|: 0.02894
Bare front transmission T0: 0.70023
Coated front transmission, exact: 0.68235
Relative loss, first-order law: 2.612 %
Relative loss, second order: 2.552 %
Relative loss, exact film: 2.554 %
Absorbance -log10(T/T0), exact: 0.01124
Beer-Lambert estimate of loss: 3.080 %
Front-face budget in % of incident flux, first-order formulas | exact:
  transmission drop: 1.829 | 1.788
  absorbed: 1.182 | 1.152
  reflectance rise: 0.647 | 0.636
Thickness nm: loss in % first order, second order, exact
      5: 0.653, 0.649, 0.649
     20: 2.612, 2.552, 2.554
     50: 6.530, 6.156, 6.179
    100: 13.060, 11.565, 11.741
Front loss peak, first-order law: 1050.00 cm^-1
Front loss peak, exact, 20 nm: 1050.19 cm^-1; 100 nm: 1051.02 cm^-1
Wafer thickness: 775 um; fringe spacing: 1.89 cm^-1
Whole-wafer loss, first-order formula: 3.341 %
Whole-wafer loss, exact film: 3.239 %
Ratio wafer law / front law: 1.279
Silicon absorption (rough): 1.0 cm^-1; one pass: 0.925
Whole-wafer loss with that absorption: 3.133 %
Native oxide (rough): 1.5 nm, eps2 = 8
Front loss, film+oxide against bare Si: 2.896 %
Front loss, film+oxide against oxidised Si: 2.548 %
Front loss at 10 deg, unpolarised: 2.560 %
Silicon dn/dT (rough): 2e-04 1/K; heating: 100 K
Front loss, sample and reference both heated: 2.542 %
all assertions hold
```
